# Counting tetrahedral precursors from ten achiral ligands with Burnside's lemma: test program

```python
"""
Result under test: four ligands on a tetrahedral centre, chosen with repetition
from n achiral types, give N(n) = (n^4 + 11 n^2)/12 molecules when mirror images
are counted separately; N(10) = 925.
Symbols: n = number of ligand types; a placement is a tuple of four ligand labels,
one per corner; an orbit is a set of placements related by rotation (one molecule);
a stabilizer is the set of rotations that leave a placement unchanged.
The program also sizes effects outside the model: a chiral ligand, inversion of
the centre (barrier B, temperature T), and ligand exchange between molecules.
"""
from itertools import combinations, permutations, product
from math import comb, exp, factorial, log, sqrt
from collections import Counter
import numpy as np
from scipy.linalg import expm
from scipy.constants import k as k_boltzmann, h as h_planck, e as e_charge

corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])

# Symmetry operations found from the geometry of the corners.
operations = []
for perm in permutations(range(4)):
    matrix = corners[list(perm)].T @ corners / 4
    assert np.allclose(matrix @ matrix.T, np.eye(3))
    assert np.allclose(corners @ matrix.T, corners[list(perm)])
    operations.append((perm, round(np.linalg.det(matrix)),
                       round(np.trace(matrix))))
rotations = [perm for perm, det, trace in operations if det == 1]
all_perms = [perm for perm, det, trace in operations]
assert len(rotations) == 12 and len(all_perms) == 24


def cycle_count(perm):
    unseen, cycles = set(range(4)), 0
    while unseen:
        cycles += 1
        corner = min(unseen)
        while corner in unseen:
            unseen.remove(corner)
            corner = perm[corner]
    return cycles


def enumerate_placements(n, group):
    """Return placements, their codes, and codes of all transformed copies."""
    placements = np.array(list(product(range(n), repeat=4)))
    weights = n ** np.array([3, 2, 1, 0])
    images = np.array([placements[:, list(p)] @ weights for p in group])
    return placements, placements @ weights, images


def count_orbits(n, group):
    images = enumerate_placements(n, group)[2]
    return len(np.unique(images.min(axis=0)))


# Closed formulas against explicit orbit enumeration for many n.
for n in range(1, 12):
    separate = count_orbits(n, rotations)
    merged = count_orbits(n, all_perms)
    assert 12 * separate == n**4 + 11 * n**2
    assert 24 * merged == n**4 + 6 * n**3 + 11 * n**2 + 6 * n
    assert merged == comb(n + 3, 4)
    assert separate == comb(n + 3, 4) + comb(n, 4)

n = 10
placements, codes, images = enumerate_placements(n, rotations)
canonical = images.min(axis=0)
print(f"Ligand types: {n}")
print(f"Labelled placements: {len(codes)}")
print(f"Proper rotations: {len(rotations)}")
print(f"Placements / rotations (naive): {len(codes)/len(rotations):.2f}")

# Fixed placements of each operation, counted one by one.
names = {(1, 3): "identity", (1, 0): "rotation 120 deg",
         (1, -1): "rotation 180 deg", (-1, 1): "reflection",
         (-1, -1): "fourfold rotation-reflection"}
classes = Counter()
fixed_sum = 0
full_images = enumerate_placements(n, all_perms)[2]
for (perm, det, trace), image in zip(operations, full_images):
    fixed = int(np.sum(image == codes))
    assert fixed == n ** cycle_count(perm)
    classes[(det, trace, cycle_count(perm), fixed)] += 1
    if det == 1:
        fixed_sum += fixed
print("Operation: number, cycles, fixed placements each")
for (det, trace, cycles, fixed), number in sorted(classes.items(), reverse=True):
    print(f"  {names[(det, trace)]}: {number}, {cycles}, {fixed}")

# Orbit-stabilizer relation for every placement, then Burnside's average.
representatives, inverse, sizes = np.unique(
    canonical, return_inverse=True, return_counts=True)
stabilizers = np.sum(images == codes, axis=0)
assert np.all(sizes[inverse] * stabilizers == len(rotations))
molecules = len(representatives)
assert fixed_sum == len(rotations) * molecules
assert molecules == 925
print(f"Sum of fixed placements over rotations: {fixed_sum}")
print(f"Molecules, mirror images separate: {molecules}")

# A molecule is chiral if its mirror image lies in a different rotation orbit.
mirror = next(p for p, det, trace in operations if (det, trace) == (-1, 1))
mirror_codes = placements[:, list(mirror)] @ (n ** np.array([3, 2, 1, 0]))
chiral = canonical[mirror_codes] != canonical
all_different = np.array([len(set(row)) == 4 for row in placements])
assert np.array_equal(chiral, all_different)
chiral_molecules = int(np.sum(chiral[representatives]))
merged = count_orbits(n, all_perms)
assert chiral_molecules == 2 * (molecules - merged)
print(f"Compositions (mirror images merged): {merged}")
print(f"Achiral molecules: {molecules - chiral_molecules}")
print(f"Chiral molecules: {chiral_molecules}")
print(f"Enantiomer pairs: {chiral_molecules // 2}")
print(f"Calculations saved by mirror symmetry: {100*(1-merged/molecules):.1f} %")

patterns = Counter()
for code, size in zip(representatives, sizes):
    counts = sorted(Counter(placements[code].tolist()).values(), reverse=True)
    label = "".join(letter * c for letter, c in zip("ABCD", counts))
    patterns[(label, int(size), int(stabilizers[code]))] += 1
print("Pattern: molecules, orbit size, stabilizer order, placements")
for (label, size, stabilizer), number in sorted(patterns.items()):
    print(f"  {label}: {number}, {size}, {stabilizer}, {number*size}")
assert sum(size * number for (_, size, _), number in patterns.items()) == n**4
print(f"Chiral share of molecules: {100*chiral_molecules/molecules:.1f} %")
print(f"Chiral share of random placements: {100*np.mean(chiral):.1f} %")
print(f"Draw probability of one AAAA molecule: {sizes.min()/n**4:.4f}")
print(f"Draw probability of one ABCD molecule: {sizes.max()/n**4:.4f}")

# Distances cannot tell mirror images apart; a signed volume can if all four
# ligands differ.
bond_lengths = 1.80 + 0.05 * np.arange(n)  # round model values, angstrom
largest_distance_change = 0.0
for ligands in combinations(range(n), 4):
    reference_distances = None
    reference_volume = None
    for perm, det, trace in operations:
        points = (bond_lengths[list(ligands)][:, None]
                  * corners[list(perm)] / sqrt(3))
        distances = np.linalg.norm(points[:, None] - points[None, :], axis=2)
        volume = np.linalg.det(points[1:] - points[0]) / 6
        if reference_distances is None:
            reference_distances, reference_volume = distances, volume
        change = np.max(np.abs(distances - reference_distances))
        largest_distance_change = max(largest_distance_change, change)
        assert np.isclose(volume, det * reference_volume)
        if ligands == (0, 1, 2, 3) and (det, trace) == (-1, 1):
            example_volumes = (reference_volume, volume)
assert largest_distance_change < 1e-12
print("Model bond lengths of example ABCD: "
      + ", ".join(f"{x:.2f}" for x in bond_lengths[:4]) + " angstrom")
print(f"Signed volumes of its two hands: {example_volumes[0]:+.3f}, "
      f"{example_volumes[1]:+.3f} angstrom^3")

# Outside the model: one type is chiral and both of its hands are admitted.
with_chiral_type = count_orbits(n + 1, rotations)
print(f"Molecules if one type is chiral, both hands: {with_chiral_type}")

# Outside the model: inversion of the centre during storage.
temperature = 350.0
thermal_energy = k_boltzmann * temperature / e_charge
attempt_rate = k_boltzmann * temperature / h_planck


def excess_half_life(barrier):
    return log(2) / (2 * attempt_rate * exp(-barrier / thermal_energy))


def excess_from_rate_equations(barrier, time):
    rate = attempt_rate * exp(-barrier / thermal_energy)
    populations = expm(np.array([[-rate, rate], [rate, -rate]]) * time) @ [1, 0]
    return populations[0] - populations[1]


print(f"Source temperature (rough): {temperature:.0f} K")
for barrier in (0.8, 1.0, 1.2, 1.4):
    half_life = excess_half_life(barrier)
    assert abs(excess_from_rate_equations(barrier, half_life) - 0.5) < 1e-9
    print(f"Half-life of excess, barrier {barrier:.1f} eV: {half_life:.2e} s")
storage_days = 30
storage_time = storage_days * 86400.0
needed_barrier = thermal_energy * log(2 * attempt_rate * storage_time / log(2))
assert abs(excess_from_rate_equations(needed_barrier, storage_time) - 0.5) < 1e-9
print(f"Barrier for a {storage_days}-day half-life: {needed_barrier:.2f} eV")

# Outside the model: free statistical exchange of ligands in an ABCD source.
mixture = Counter(tuple(sorted(p)) for p in product(range(4), repeat=4))
surviving = mixture[(0, 1, 2, 3)] / sum(mixture.values())
assert len(mixture) == comb(7, 4)
assert abs(surviving - factorial(4) / 4**4) < 1e-15
print(f"Compositions after free ligand exchange: {len(mixture)}")
print(f"Fraction with composition ABCD, both hands together: {100*surviving:.1f} %")

print("ALL CHECKS PASSED")
```

It prints:

```
Ligand types: 10
Labelled placements: 10000
Proper rotations: 12
Placements / rotations (naive): 833.33
Operation: number, cycles, fixed placements each
  identity: 1, 4, 10000
  rotation 120 deg: 8, 2, 100
  rotation 180 deg: 3, 2, 100
  reflection: 6, 3, 1000
  fourfold rotation-reflection: 6, 1, 10
Sum of fixed placements over rotations: 11100
Molecules, mirror images separate: 925
Compositions (mirror images merged): 715
Achiral molecules: 505
Chiral molecules: 420
Enantiomer pairs: 210
Calculations saved by mirror symmetry: 22.7 %
Pattern: molecules, orbit size, stabilizer order, placements
  AAAA: 10, 1, 12, 10
  AAAB: 90, 4, 3, 360
  AABB: 45, 6, 2, 270
  AABC: 360, 12, 1, 4320
  ABCD: 420, 12, 1, 5040
Chiral share of molecules: 45.4 %
Chiral share of random placements: 50.4 %
Draw probability of one AAAA molecule: 0.0001
Draw probability of one ABCD molecule: 0.0012
Model bond lengths of example ABCD: 1.80, 1.85, 1.90, 1.95 angstrom
Signed volumes of its two hands: -3.380, +3.380 angstrom^3
Molecules if one type is chiral, both hands: 1331
Source temperature (rough): 350 K
Half-life of excess, barrier 0.8 eV: 1.57e-02 s
Half-life of excess, barrier 1.0 eV: 1.19e+01 s
Half-life of excess, barrier 1.2 eV: 9.04e+03 s
Half-life of excess, barrier 1.4 eV: 6.86e+06 s
Barrier for a 30-day half-life: 1.37 eV
Compositions after free ligand exchange: 35
Fraction with composition ABCD, both hands together: 9.4 %
ALL CHECKS PASSED
```
